# Why oxide growth hides diffusivity and a permeation lag reveals it: a numerical check

```python
# RESULT UNDER TEST
# Quasi-steady oxide growth x^2 + A x = B t + const, A = 2D/k, B = 2 D Cs/N,
# is unchanged by D->lam*D, k->lam*k, Cs->Cs/lam. The permeation time lag
# t_L = L^2 (L+3a)/(6 D (L+a)), a = D/k, scales as 1/lam and so fixes D.
# D: diffusivity, Cs: oxidant solubility, k: reaction velocity,
# N: oxidant molecules per volume of oxide, x: thickness, L: fixed thickness,
# h: outer-surface exchange velocity, b = D/h, M: integral of depth*C over layer.
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp, trapezoid
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import erf


def lag_formula(L, D, a=0.0, b=0.0):
    return (L**3/6 + (a+b)*L**2/2 + a*b*L) / (D*(L+a+b))


def permeation(L, D, r_out=0.0, r_in=0.0, k_on=0.0, k_off=1.0, n=80):
    """Finite volumes, unit solubility: late steady flux and time lag.
    With n=80 the mesh makes the lag too long by less than 0.01 %.
    r_out = 1/k, r_in = 1/h; k_on, k_off are trapping and release rates."""
    dx = L/n
    G = np.zeros((2*n+2, 2*n+2))
    q, one = 2*n, 2*n+1
    g = D/dx**2
    for i in range(n-1):
        G[i, i] -= g
        G[i, i+1] += g
        G[i+1, i+1] -= g
        G[i+1, i] += g
    g_in = 1/(r_in + dx/(2*D))
    g_out = 1/(r_out + dx/(2*D))
    G[0, 0] -= g_in/dx
    G[0, one] += g_in/dx
    G[n-1, n-1] -= g_out/dx
    G[q, n-1] = g_out
    for i in range(n):
        G[i, i] -= k_on
        G[i, n+i] += k_off
        G[n+i, i] += k_on
        G[n+i, n+i] -= k_off
    t1 = 16*(1 + k_on/k_off)*L**2/D
    E = expm(G*t1)
    y1 = E[:, one]
    y2 = E @ y1
    flux = (y2[q]-y1[q])/t1
    return flux, t1 - y1[q]/flux


def moving_boundary(D, k, Cs, N, x0, t_end, n=100):
    """Full diffusion in a growing, initially empty oxide.
    Returns thickness and M/Cs."""
    u = np.linspace(0, 1, n+1)
    du = u[1]

    def rhs(t, y):
        s = y[-1]
        c = np.concatenate(([1.0], y[:-1]))
        v = k*Cs*c[-1]/N
        slope = -s*k*c[-1]*(1 + Cs*c[-1]/N)/D
        ce = np.append(c, c[-2] + 2*du*slope)
        lap = (ce[2:] - 2*ce[1:-1] + ce[:-2])/du**2
        grad = (ce[2:] - ce[:-2])/(2*du)
        return np.append(D*lap/s**2 + u[1:]*v/s*grad, v)

    y0 = np.append(np.zeros(n), x0)
    sol = solve_ivp(rhs, (0, t_end), y0, method="BDF", rtol=1e-9, atol=1e-12)
    assert sol.success
    s = sol.y[-1, -1]
    c = np.concatenate(([1.0], sol.y[:-1, -1]))
    return s, s**2*trapezoid(u*c, u)


def quasi_steady(D, Cs, k, N, x0, times):
    """Thickness from equal diffusion and reaction fluxes."""
    def rate(t, y):
        Ci = Cs/(1 + k*y/D)
        return k*Ci/N
    sol = solve_ivp(rate, (0, times[-1]), [x0], method="DOP853",
                    t_eval=times, rtol=1e-11, atol=1e-9)
    assert sol.success
    return sol.y[0]


# --- time lag against simulated permeation (dimensionless) ---
for a, b in [(0, 0), (0.5, 0), (5.0, 0), (0, 0.4), (0.5, 0.3)]:
    flux, lag = permeation(1.0, 1.0, r_out=a, r_in=b)
    assert abs(lag/lag_formula(1.0, 1.0, a, b) - 1) < 5e-4
    assert abs(flux*(1+a+b) - 1) < 1e-6
lag_free = permeation(1.0, 1.0)[1]
trap_ratio = {}
for K in (0.5, 3.0):
    for release in (1.0, 20.0):
        lag = permeation(1.0, 1.0, k_on=K*release, k_off=release)[1]
        trap_ratio[K] = lag/lag_free
        assert abs(trap_ratio[K]/(1+K) - 1) < 1e-3

# --- storage identity and its bound, at strong storage Cs/N = 0.3 ---
x0, A_d = 0.2, 1.0
s, M = moving_boundary(1.0, 2.0, 0.3, 1.0, x0, 10.0)
delay = 10.0 - (s**2 + A_d*s - x0**2 - A_d*x0)/0.6
assert abs(delay/M - 1) < 3e-3
assert 0 < 0.6*delay < 0.3*s**2

# --- rescaled full solutions: same growth up to storage, delay as 1/lam ---
B_d, t_d = 0.02, 300.0
delays, laws = [], []
for lam in (1.0, 10.0):
    s, M = moving_boundary(lam, 2*lam, 0.01/lam, 1.0, x0, t_d)
    law = s**2 + A_d*s - x0**2 - A_d*x0
    laws.append(law)
    delays.append(t_d - law/B_d)
    assert abs(delays[-1]/lag_formula(s, lam, 0.5) - 1) < 0.02
assert abs(laws[0]-laws[1]) < 0.01*s**2
assert abs(delays[0]/delays[1] - 10) < 0.3

# --- infinite k: similarity solution of the moving boundary ---
eps = 0.05
gam = brentq(lambda z: np.sqrt(np.pi)*z*np.exp(z*z)*erf(z) - eps, 1e-6, 1)
assert abs(2*gam**2/eps - (1-eps/3)) < 1e-3

# --- worked example: rough dry-oxygen regime on silicon ---
T = 1273.0
D, Cs, k = 7e-9, 5e16, 9e-4            # cm2/s, cm^-3, cm/s
density, molar_mass = 2.2, 60.08       # g/cm3, g/mol of SiO2
N = density/molar_mass*constants.N_A   # one O2 per SiO2, cm^-3
D_h, k_h = D*1e14*3600, k*1e7*3600     # nm2/h, nm/h
A, B = 2*D_h/k_h, 2*D_h*Cs/N           # nm, nm2/h
x_start = 30.0
times = np.array([1., 2., 4., 8., 16., 32.])
x = quasi_steady(D_h, Cs, k_h, N, x_start, times)
closed = -A/2 + np.sqrt(A**2/4 + x_start**2 + A*x_start + B*times)
assert np.max(np.abs(x-closed)) < 1e-5

# --- which parameter combinations do thickness data see? ---
step = 1e-3
base = np.array([D_h, Cs, k_h])
L_ox = 500.0
S = np.zeros((len(times), 3))
lag_row = np.zeros(3)                  # lag is independent of Cs by linearity
for j in range(3):
    up, dn = base.copy(), base.copy()
    up[j] *= np.exp(step)
    dn[j] *= np.exp(-step)
    S[:, j] = np.log(quasi_steady(*up, N, x_start, times)
                     / quasi_steady(*dn, N, x_start, times))/(2*step)
    if j != 1:
        lag_row[j] = np.log(permeation(L_ox, up[0], r_out=1/up[2])[1]
                            / permeation(L_ox, dn[0], r_out=1/dn[2])[1])
        lag_row[j] /= 2*step
_, sv, Vt = np.linalg.svd(S)
assert sv[2]/sv[0] < 1e-5 and sv[1]/sv[0] > 0.01
assert abs(abs(Vt[2] @ np.array([1, -1, 1]))/np.sqrt(3) - 1) < 1e-5
sv_lag = np.linalg.svd(np.vstack([S, lag_row]), compute_uv=False)
assert sv_lag[2]/sv_lag[0] > 0.01

# --- fit growth data rounded to 0.1 nm, then use the permeation lag ---
data = np.round(x, 1)
B_fit, A_fit = np.linalg.lstsq(np.column_stack([times, -(data-x_start)]),
                               data**2-x_start**2, rcond=None)[0]
B_bad, A_bad = np.linalg.lstsq(np.column_stack([times, -data]),
                               data**2, rcond=None)[0]
L_um = 100.0
D_um = D*1e8                           # um2/s
lag_s = permeation(L_um, D_um)[1]
D_rec = (L_um*1e-4)**2/(6*lag_s)
Cs_rec = B_fit*1e-14/3600*N/(2*D_rec)
k_rec = 2*D_rec/(A_fit*1e-7)
for found, true in ((D_rec, D), (Cs_rec, Cs), (k_rec, k)):
    assert abs(found/true-1) < 0.02

print(f"temperature: {T:.0f} K")
print(f"input D: {D:.2e} cm2/s")
print(f"input solubility Cs: {Cs:.2e} cm^-3")
print(f"input reaction velocity k: {k:.2e} cm/s")
print(f"oxide density: {density:.1f} g/cm3; molar mass: {molar_mass:.2f} g/mol")
print(f"O2 built into oxide N: {N:.3e} cm^-3")
print(f"storage ratio Cs/N: {Cs/N:.2e}")
print(f"A: {A:.1f} nm; B: {B:.0f} nm2/h; B/A: {B/A:.1f} nm/h")
print(f"starting oxide: {x_start:.0f} nm")
for t, d in zip(times, data):
    print(f"thickness after {t:.0f} h: {d:.1f} nm")
print(f"fitted A: {A_fit:.1f} nm; fitted B: {B_fit:.0f} nm2/h")
print("singular values, growth only (no unit):",
      f"{sv[0]:.3f}, {sv[1]:.3f}, {sv[2]:.1e}")
print("singular values, growth and lag (no unit):",
      ", ".join(f"{v:.3f}" for v in sv_lag))
print(f"membrane thickness: {L_um:.0f} um")

x8 = []
for lam in (0.1, 1.0, 10.0):
    xx = quasi_steady(lam*D_h, Cs/lam, lam*k_h, N, x_start, times)[3]
    x8.append(xx)
    flux, lag = permeation(L_um, lam*D_um)
    deficit = B*lag_formula(xx, lam*D_h, A/2)/(2*xx+A)
    print(f"lam={lam:g}: D {lam*D:.1e} cm2/s, Cs {Cs/lam:.1e} cm^-3,",
          f"k {lam*k:.1e} cm/s")
    print(f"  thickness after 8 h: {xx:.3f} nm; membrane lag: {lag:.0f} s")
    print(f"  thickness deficit from storage at 8 h: {deficit:.1e} nm")
    steady = flux*1e-4*Cs/lam          # um/s to cm/s, times cm^-3
    print(f"  steady membrane flux: {steady:.3e} cm^-2 s^-1")
    if lam == 1.0:
        deficit_1, steady_1 = deficit, steady
    assert abs(lag*lam/lag_s - 1) < 1e-6
assert max(x8)-min(x8) < 1e-5
assert abs(steady/steady_1 - 1) < 1e-6

print(f"recovered D: {D_rec:.3e} cm2/s")
print(f"recovered Cs: {Cs_rec:.3e} cm^-3")
print(f"recovered k: {k_rec:.3e} cm/s")
delay8 = lag_formula(x8[1], D_h, A/2)*3600
print(f"storage delay in growth at 8 h: {delay8:.4f} s")
print(f"Cs factor for a 0.1 nm deficit at 8 h: {0.1/deficit_1:.0f} (no unit)")
lag_ox = permeation(L_ox, D_h, r_out=1/k_h)[1]*3600
lag_ox_vac = permeation(L_ox, D_h)[1]*3600
print(f"lag of {L_ox:.0f} nm oxide on silicon: {lag_ox:.4f} s")
print(f"same oxide with vacuum exit: {lag_ox_vac:.4f} s")
L_nm = L_um*1e3
slow_surface = lag_formula(L_nm, D_h, 0, A/2)/lag_formula(L_nm, D_h) - 1
print(f"largest entry-exchange change of membrane lag: {100*slow_surface:.2f} %")
print(f"lag factor with K=0.5 trapped per mobile: {trap_ratio[0.5]:.3f} (no unit)")
print(f"apparent D with K=0.5: {D/trap_ratio[0.5]:.2e} cm2/s")
E_act, dT = 1.2, 5.0
kB = constants.k/constants.e
dD = np.exp(E_act/kB*(1/T - 1/(T+dT))) - 1
print(f"rough activation energy of D: {E_act:.1f} eV")
print(f"change of D for {dT:.0f} K error: {100*dD:.1f} %")
print(f"change of inferred D for 1 % thickness error: {100*(1.01**2-1):.2f} %")
t_first = (x_start**2 + A*x_start)/B
print(f"model time for first {x_start:.0f} nm: {t_first:.2f} h")
print(f"A if linear regression ignores fast initial oxide: {A_bad:.1f} nm")
print(f"B if linear regression ignores fast initial oxide: {B_bad:.0f} nm2/h")
print("verified")
```

Running it gives:

```
temperature: 1273 K
input D: 7.00e-09 cm2/s
input solubility Cs: 5.00e+16 cm^-3
input reaction velocity k: 9.00e-04 cm/s
oxide density: 2.2 g/cm3; molar mass: 60.08 g/mol
O2 built into oxide N: 2.205e+22 cm^-3
storage ratio Cs/N: 2.27e-06
A: 155.6 nm; B: 11428 nm2/h; B/A: 73.5 nm/h
starting oxide: 30 nm
thickness after 1 h: 74.0 nm
thickness after 2 h: 107.9 nm
thickness after 4 h: 161.7 nm
thickness after 8 h: 243.2 nm
thickness after 16 h: 363.2 nm
thickness after 32 h: 536.5 nm
fitted A: 155.6 nm; fitted B: 11430 nm2/h
singular values, growth only (no unit): 1.703, 0.251, 9.3e-09
singular values, growth and lag (no unit): 1.775, 0.689, 0.202
membrane thickness: 100 um
lam=0.1: D 7.0e-10 cm2/s, Cs 5.0e+17 cm^-3, k 9.0e-05 cm/s
  thickness after 8 h: 243.216 nm; membrane lag: 23811 s
  thickness deficit from storage at 8 h: 1.0e-03 nm
  steady membrane flux: 3.500e+10 cm^-2 s^-1
lam=1: D 7.0e-09 cm2/s, Cs 5.0e+16 cm^-3, k 9.0e-04 cm/s
  thickness after 8 h: 243.216 nm; membrane lag: 2381 s
  thickness deficit from storage at 8 h: 1.0e-04 nm
  steady membrane flux: 3.500e+10 cm^-2 s^-1
lam=10: D 7.0e-08 cm2/s, Cs 5.0e+15 cm^-3, k 9.0e-03 cm/s
  thickness after 8 h: 243.216 nm; membrane lag: 238 s
  thickness deficit from storage at 8 h: 1.0e-05 nm
  steady membrane flux: 3.500e+10 cm^-2 s^-1
recovered D: 6.999e-09 cm2/s
recovered Cs: 5.001e+16 cm^-3
recovered k: 8.995e-04 cm/s
storage delay in growth at 8 h: 0.0209 s
Cs factor for a 0.1 nm deficit at 8 h: 967 (no unit)
lag of 500 nm oxide on silicon: 0.0756 s
same oxide with vacuum exit: 0.0595 s
largest entry-exchange change of membrane lag: 0.16 %
lag factor with K=0.5 trapped per mobile: 1.500 (no unit)
apparent D with K=0.5: 4.67e-09 cm2/s
rough activation energy of D: 1.2 eV
change of D for 5 K error: 4.4 %
change of inferred D for 1 % thickness error: 2.01 %
model time for first 30 nm: 0.49 h
A if linear regression ignores fast initial oxide: 104.9 nm
B if linear regression ignores fast initial oxide: 10727 nm2/h
verified
```
